# The area rule for interface-trap conductance in MOS capacitors: verification in Python

```python
"""
Result under test: for interface traps whose admittance is a positive sum of
Debye branches, Y = j w sum_i C_i/(1 + j w tau_i), the parallel conductance Gp
obeys   integral (Gp/w) d(ln w) = (pi/2) * sum_i C_i   over all frequencies.
w: angular frequency (1/s); tau: relaxation time (s); C: capacitance (F/cm^2);
D_it: trap density (1/(cm^2 eV)); q*D_it is then a capacitance in F/cm^2.
A complex capacitance is Y/(j w); its negative imaginary part is Gp/w.
The example is an n-type 4H-SiC MOS capacitor with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid

q = const.e
half_pi = np.pi / 2


def area(loss, log_w):
    return trapezoid(loss, log_w)


def flat_band_of_traps(x):
    """Complex capacitance / (q D_it) for D_it constant in energy; x = w tau."""
    return np.arctan(x) / x - 0.5j * np.log1p(x * x) / x


# ---- Trap rate equation solved in time, compared with the Debye branch ----
# Time unit 1/(c_n n_s); potential amplitude in units of kT/q.
f0, w_test, amplitude = 0.3, 1.7, 1e-3
period = 2 * np.pi / w_test
samples = 10 * period + np.arange(400) * period / 400
solution = solve_ivp(
    lambda t, f: np.exp(amplitude * np.cos(w_test * t)) * (1 - f)
    - (1 - f0) / f0 * f,
    (0, 11 * period), [f0], t_eval=samples, method="DOP853",
    rtol=1e-10, atol=1e-13)
response = 2 * np.mean(solution.y[0] * np.exp(-1j * w_test * samples)) / amplitude
debye = f0 * (1 - f0) / (1 + 1j * w_test * f0)
rate_error = abs(response / debye - 1)
assert rate_error < 1e-5

# ---- Arbitrary collection of series RC branches ----
rng = np.random.default_rng(7)
branch_c = rng.lognormal(0, 1, 40)
branch_tau = np.exp(rng.uniform(-10, 10, 40))
log_w = np.linspace(-45, 45, 3601)
w = np.exp(log_w)
admittance = sum(1 / (t / c + 1 / (1j * w * c))
                 for c, t in zip(branch_c, branch_tau))
branch_ratio = area(admittance.real / w, log_w) / branch_c.sum()
assert abs(branch_ratio / half_pi - 1) < 1e-8

# ---- Cole-Cole response: broad distribution with power-law tails ----
log_x = np.linspace(-80, 80, 6401)
cole_cole = 1 / (1 + np.exp(0.5 * (log_x + 1j * half_pi)))
cole_ratio = area(-cole_cole.imag, log_x)
assert abs(cole_ratio / half_pi - 1) < 1e-8

# ---- Traps spread in energy; energy measured from E_F in units of kT ----
energy = np.linspace(-35, 35, 701)
occupancy = 1 / (1 + np.exp(energy))
thermal_weight = occupancy * (1 - occupancy)
for x in (0.05, 1.0, 2.0, 40.0):
    direct = trapezoid(thermal_weight / (1 + 1j * x * occupancy), energy)
    assert abs(direct / flat_band_of_traps(x) - 1) < 1e-8

# ---- Example parameters (rough typical values) ----
T, T_hot = 300.0, 450.0
t_ox, eps_ox, eps_s = 50e-7, 3.9, 9.7
donors, depth_ev, D_it, sigma_n = 1e16, 0.35, 1e12, 1e-16
spread_volt = 0.052
masses = np.array([0.58, 0.31, 0.33])
valleys, gap_ev = 3, 3.26
f_low, f_high = 1e3, 1e6
eps0 = const.epsilon_0 * 1e-2
m_dos = np.prod(masses) ** (1 / 3)


def band_values(temp, cross_section=sigma_n):
    """kT (eV), N_C (cm^-3), thermal speed (cm/s), n_s (cm^-3), tau (s)."""
    kt = const.k * temp / q
    mass = m_dos * const.m_e
    n_c = 2e-6 * valleys * (2 * np.pi * mass * const.k * temp / const.h**2) ** 1.5
    speed = 100 * np.sqrt(8 * const.k * temp / (np.pi * mass))
    n_s = n_c * np.exp(-depth_ev / kt)
    return kt, n_c, speed, n_s, 1 / (cross_section * speed * n_s)


kt, n_c, speed, n_s, tau = band_values(T)
C_it = q * D_it
C_ox = eps_ox * eps0 / t_ox
spread = spread_volt / kt

# ---- Gaussian surface-potential fluctuations ----
z = np.linspace(-7, 7, 281)
gauss = np.exp(-z * z / 2)
gauss /= gauss.sum()


def smeared(w_values, tau_mean, s):
    return flat_band_of_traps(np.outer(w_values * tau_mean, np.exp(-s * z))) @ gauss


log_w = np.linspace(-45, 45, 1801) - np.log(tau)
w = np.exp(log_w)
uniform_loss = -flat_band_of_traps(w * tau).imag
smeared_loss = -smeared(w, tau, spread).imag
uniform_area = area(uniform_loss, log_w)
smeared_area = area(smeared_loss, log_w)
assert abs(uniform_area / half_pi - 1) < 1e-8
assert abs(smeared_area / half_pi - 1) < 1e-8
fine_x = np.exp(np.linspace(-2, 4, 6001))
fine_uniform = -flat_band_of_traps(fine_x).imag
peak_uniform, x_peak = fine_uniform.max(), fine_x[fine_uniform.argmax()]
fine_smeared = -smeared(fine_x[::10] / tau, tau, spread).imag
peak_smeared = fine_smeared.max()
f_peak = fine_x[::10][fine_smeared.argmax()] / (2 * np.pi * tau)
assert peak_smeared < peak_uniform

# ---- Finite frequency window ----
window_log = np.linspace(np.log(2 * np.pi * f_low), np.log(2 * np.pi * f_high), 601)
window_w = np.exp(window_log)


def window_share(tau_mean, s):
    return area(-smeared(window_w, tau_mean, s).imag, window_log) / half_pi


share = window_share(tau, spread)
all_tau = tau * np.outer(np.exp(-spread * z), occupancy)
arctan_share = (np.arctan(window_w[-1] * all_tau)
                - np.arctan(window_w[0] * all_tau)) / half_pi
share_from_tau = gauss @ trapezoid(arctan_share * thermal_weight, energy, axis=1)
assert abs(share - share_from_tau) < 1e-5
share_big = window_share(band_values(T, 10 * sigma_n)[4], spread)
share_small = window_share(band_values(T, sigma_n / 10)[4], spread)
kt_hot, _, _, _, tau_hot = band_values(T_hot)
share_hot = window_share(tau_hot, spread_volt / kt_hot)

# ---- D_it rising exponentially toward the conduction band ----
E0 = 0.1
a = kt / E0
wide_log = np.linspace(-45, 80, 1251)
wide_w = np.exp(wide_log)
x_all = np.outer(wide_w, occupancy)
exp_loss = trapezoid(x_all / (1 + x_all**2) * thermal_weight * np.exp(a * energy),
                     energy, axis=1)
exp_ratio = area(exp_loss, wide_log) / half_pi
assert abs(exp_ratio / (np.pi * a / np.sin(np.pi * a)) - 1) < 1e-7

# ---- Patches, each with its own oxide capacitor, then common oxide removed ----
v_mean = np.log(n_s / donors)
v = v_mean + spread * z
debye_length = np.sqrt(eps_s * eps0 * kt / (q * donors))


def semiconductor_capacitance(v):
    return (eps_s * eps0 / (np.sqrt(2) * debye_length)
            * np.abs(np.expm1(v)) / np.sqrt(np.expm1(v) - v))


def behind_oxide(c):
    return C_ox * c / (C_ox + c)


def remove_oxide(c):
    return C_ox * c / (C_ox - c)


C_s_mean = semiconductor_capacitance(v_mean)
C_s = semiconductor_capacitance(v)
trap_response = C_it * flat_band_of_traps(np.outer(w * tau, np.exp(-spread * z)))
equal_patches = remove_oxide(behind_oxide(C_s_mean + trap_response) @ gauss)
equal_ratio = area(-equal_patches.imag, log_w) / (half_pi * C_it)
assert abs(equal_ratio - 1) < 1e-7
measured = behind_oxide(C_s + trap_response) @ gauss
C_low = behind_oxide(C_s + C_it) @ gauss
C_high = behind_oxide(C_s) @ gauss
patch_total = area(-remove_oxide(measured).imag, log_w) / half_pi
assert abs(patch_total / (remove_oxide(C_low) - remove_oxide(C_high)) - 1) < 1e-7
raw_total = area(-measured.imag, log_w) / half_pi
assert abs(raw_total / (C_low - C_high) - 1) < 1e-7

# ---- Series resistance left uncorrected, in the measurement window ----
R_s = 5e-3
window_traps = C_it * flat_band_of_traps(
    np.outer(window_w * tau, np.exp(-spread * z)))
window_c = behind_oxide(C_s_mean + window_traps) @ gauss
with_r = window_c / (1 + 1j * window_w * R_s * window_c)
clean_area = area(-remove_oxide(window_c).imag, window_log)
resistive_area = area(-remove_oxide(with_r).imag, window_log)

# ---- Oxide traps near the interface, reached by tunnelling ----
border_density, barrier, oxide_mass = 1e19, 2.7 + depth_ev, 0.42
kappa = np.sqrt(2 * oxide_mass * const.m_e * barrier * q) / const.hbar * 1e-2
depth = np.linspace(0, 2e-7, 81)
border_share = [window_share(tau * np.exp(2 * kappa * d), spread) for d in depth]
border_D = border_density * trapezoid(border_share, depth)

# ---- Other neglected effects ----
log_hole_time = (gap_ev - depth_ev) / (kt * np.log(10)) - np.log10(
    sigma_n * speed * n_c)
field_s = np.sqrt(2) * kt / debye_length * np.sqrt(np.expm1(v_mean) - v_mean)
field_ox = eps_s / eps_ox * field_s * 1e-6

print(f"Rate equation vs Debye branch, relative error: {rate_error:.1e}")
print(f"Area / total C, 40 random RC branches: {branch_ratio:.8f}")
print(f"Area / total C, Cole-Cole exponent 0.5: {cole_ratio:.8f}")
print(f"pi/2: {half_pi:.8f}; factor per decade: {half_pi/np.log(10):.5f}")
print(f"Temperature: {T:.0f} K; kT: {kt:.5f} eV")
print(f"Oxide thickness: {t_ox*1e7:.0f} nm; donors: {donors:.1e} cm^-3")
print(f"Relative permittivity, oxide and SiC: {eps_ox}, {eps_s}")
print(f"Surface E_C - E_F: {depth_ev:.2f} eV; input D_it: {D_it:.2e} cm^-2 eV^-1")
print(f"Capture cross-section: {sigma_n:.1e} cm^2")
print(f"Density-of-states mass per valley: {m_dos:.3f} m_e; valleys: {valleys}")
print(f"N_C: {n_c:.3e} cm^-3; thermal speed: {speed:.3e} cm/s")
print(f"Surface electron density: {n_s:.3e} cm^-3; tau: {tau:.3e} s")
print(f"Mean band bending: {v_mean*kt:.4f} V")
print(f"Potential fluctuation: {spread_volt*1e3:.0f} mV = {spread:.3f} kT/q")
print(f"C_ox: {C_ox:.4e} F/cm^2; mean-bias C_s: {C_s_mean:.4e} F/cm^2")
print(f"C_it = q D_it: {C_it:.4e} F/cm^2")
for f in (1e3, 1e4, 1e5, 1e6):
    value = -C_it * smeared(np.array([2 * np.pi * f]), tau, spread).imag[0]
    print(f"Gp/w with fluctuations at {f:.0e} Hz: {value:.4e} F/cm^2")
print(f"Peak / C_it, no fluctuations: {peak_uniform:.4f} at w tau = {x_peak:.3f}")
print(f"Peak / C_it, with fluctuations: {peak_smeared:.4f} at {f_peak:.3e} Hz")
print(f"Full area with fluctuations: {smeared_area*C_it:.4e} F/cm^2")
print(f"D_it from full area: {smeared_area*C_it/(half_pi*q):.4e} cm^-2 eV^-1")
print(f"D_it from peak, fluctuations ignored: "
      f"{D_it*peak_smeared/peak_uniform:.3e} cm^-2 eV^-1")
print(f"Window: {f_low:.0e} to {f_high:.0e} Hz; share of area: {share:.4f}")
print(f"D_it from window area: {D_it*share:.3e} cm^-2 eV^-1")
print(f"Window share, cross-section x10: {share_big:.4f}; /10: {share_small:.4f}")
print(f"At {T_hot:.0f} K: tau {tau_hot:.3e} s; window share {share_hot:.4f}")
print(f"Exponential D_it, E0 = {E0} eV: total / q D_it(E_F) = {exp_ratio:.4f}")
print(f"Equal C_s patches: recovered / true C_it = {equal_ratio:.7f}")
print(f"Unequal C_s patches: recovered / true C_it = {patch_total/C_it:.4f}")
print(f"Measured C_LF: {C_low:.4e} F/cm^2; C_HF: {C_high:.4e} F/cm^2")
print(f"Raw Gm area / (pi/2): {raw_total:.4e} F/cm^2 = {raw_total/C_it:.4f} C_it")
print(f"Series resistance {R_s*1e3:.0f} mohm cm^2: window area changes by "
      f"{100*(resistive_area/clean_area-1):.3f} %")
print(f"Oxide traps: {border_density:.0e} cm^-3 eV^-1; barrier {barrier:.2f} eV; "
      f"mass {oxide_mass} m_e")
print(f"Tunnelling length 1/(2 kappa): {1e7/(2*kappa):.4f} nm")
print(f"Apparent D_it added by oxide traps in window: {border_D:.2e} cm^-2 eV^-1")
print(f"Hole emission time, log10(time / 1 s): {log_hole_time:.0f}")
print(f"Degeneracy measure n_s/N_C: {n_s/n_c:.1e}; "
      f"at +3 sigma: {n_s/n_c*np.exp(3*spread):.1e}")
print(f"Speed ratio, lightest to heaviest mass axis: "
      f"{np.sqrt(masses.max()/masses.min()):.3f}")
print(f"Oxide field from depletion charge alone: {field_ox:.4f} MV/cm")
print("all tests passed")
```

Printed output:

```
Rate equation vs Debye branch, relative error: 2.6e-08
Area / total C, 40 random RC branches: 1.57079633
Area / total C, Cole-Cole exponent 0.5: 1.57079633
pi/2: 1.57079633; factor per decade: 0.68219
Temperature: 300 K; kT: 0.02585 eV
Oxide thickness: 50 nm; donors: 1.0e+16 cm^-3
Relative permittivity, oxide and SiC: 3.9, 9.7
Surface E_C - E_F: 0.35 eV; input D_it: 1.00e+12 cm^-2 eV^-1
Capture cross-section: 1.0e-16 cm^2
Density-of-states mass per valley: 0.390 m_e; valleys: 3
N_C: 1.834e+19 cm^-3; thermal speed: 1.723e+07 cm/s
Surface electron density: 2.419e+13 cm^-3; tau: 2.399e-05 s
Mean band bending: -0.1557 V
Potential fluctuation: 52 mV = 2.011 kT/q
C_ox: 6.9063e-08 F/cm^2; mean-bias C_s: 7.2586e-08 F/cm^2
C_it = q D_it: 1.6022e-07 F/cm^2
Gp/w with fluctuations at 1e+03 Hz: 2.1089e-08 F/cm^2
Gp/w with fluctuations at 1e+04 Hz: 3.7199e-08 F/cm^2
Gp/w with fluctuations at 1e+05 Hz: 2.9655e-08 F/cm^2
Gp/w with fluctuations at 1e+06 Hz: 1.1634e-08 F/cm^2
Peak / C_it, no fluctuations: 0.4024 at w tau = 1.980
Peak / C_it, with fluctuations: 0.2362 at 1.615e+04 Hz
Full area with fluctuations: 2.5167e-07 F/cm^2
D_it from full area: 1.0000e+12 cm^-2 eV^-1
D_it from peak, fluctuations ignored: 5.870e+11 cm^-2 eV^-1
Window: 1e+03 to 1e+06 Hz; share of area: 0.7883
D_it from window area: 7.883e+11 cm^-2 eV^-1
Window share, cross-section x10: 0.7157; /10: 0.5684
At 450 K: tau 1.170e-07 s; window share 0.2782
Exponential D_it, E0 = 0.1 eV: total / q D_it(E_F) = 1.1190
Equal C_s patches: recovered / true C_it = 1.0000000
Unequal C_s patches: recovered / true C_it = 1.0066
Measured C_LF: 5.3452e-08 F/cm^2; C_HF: 3.6000e-08 F/cm^2
Raw Gm area / (pi/2): 1.7452e-08 F/cm^2 = 0.1089 C_it
Series resistance 5 mohm cm^2: window area changes by 0.127 %
Oxide traps: 1e+19 cm^-3 eV^-1; barrier 3.05 eV; mass 0.42 m_e
Tunnelling length 1/(2 kappa): 0.0862 nm
Apparent D_it added by oxide traps in window: 2.58e+11 cm^-2 eV^-1
Hole emission time, log10(time / 1 s): 38
Degeneracy measure n_s/N_C: 1.3e-06; at +3 sigma: 5.5e-04
Speed ratio, lightest to heaviest mass axis: 1.368
Oxide field from depletion charge alone: 0.0548 MV/cm
all tests passed
```
